**Staggered spin of the spin-half square-lattice antiferromagnet**

The program evaluates m = 1 − W/2, where m is the staggered spin per site, W is the Brillouin-zone average of 1/√(1−γ²), and γ = (cos kₓ + cos kᵧ)/2. It obtains W = 1.3932 and m = 0.303, against the classical value 0.5. It asserts that W from numerical quadrature lies within strict series bounds for 10, 100 and 1000 terms. It also asserts that the boson-number formula agrees with real-space diagonalization, and that the quartic bond energy agrees with explicit boson matrices. On a 4×4 spin cluster in a staggered field h, it asserts that the spin-wave error is below 0.02 at h = J, where J is the nearest-neighbour exchange, and decreases at 2J and 4J. The low-energy law for thermal loss is compared with the full band, within 10% at 300 K and 2% at 77 K. For J = 100 meV and a 5 meV gap held open by a fixed staggered field, the output shows a staggered spin of 0.165 at 300 K. This value uses the bare spin-wave energies; raising them by the printed interaction factor of 1.158, with the same gap, would give about 0.185. A real anisotropy gap shrinks as order is lost, so a layer with the same gap at T = 0 but no such field should lose more of its order.

## Verification by program

```python
"""
Result under test: the spin-1/2 square-lattice Heisenberg antiferromagnet has,
in linear spin-wave theory at T = 0, the staggered spin per site
    m = 1 - W/2,  W = zone average of 1/sqrt(1 - gamma^2),  m = 0.303,
with gamma = (cos kx + cos ky)/2.
Symbols: J nearest-neighbour exchange (each bond once), J2 second-neighbour
exchange, S spin, h staggered field energy per unit spin, A and B the diagonal
and pair coefficients of the quadratic boson Hamiltonian, kT thermal energy.
Energies are in meV unless a quantity is stated in units of J.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.linalg import cholesky, eigh, expm, solve_triangular
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import eigsh
from scipy.special import ellipkm1

S = 0.5
J = 100.0
J2 = 5.0
GAP = 5.0
TEMPERATURE = 300.0
G_FACTOR = 2.0
KB = constants.k / constants.e * 1000.0


def zone(L, shift):
    """Nearest- and second-neighbour structure factors on an L x L mesh."""
    c = np.cos(2 * np.pi * (np.arange(L) + shift) / L)
    return (c[:, None] + c[None, :]) / 2, c[:, None] * c[None, :]


def coefficients(L, shift, j1, j2=0.0, h=0.0):
    near, second = zone(L, shift)
    return 4 * S * (j1 - j2 * (1 - second)) + h, 4 * S * j1 * near


def bosons(A, B, kT=0.0):
    """Derived formula for the mean number of bosons per site."""
    E = np.sqrt(A**2 - B**2)
    occupation = 1 / np.expm1(E / kT) if kT > 0 else 0.0
    return 0.5 * np.mean(A / E * (1 + 2 * occupation)) - 0.5


def extrapolate(function, L=500):
    """Remove the 1/L mesh error caused by an integrable 1/k singularity."""
    return 2 * function(2 * L) - function(L)


# Main integral: with u = (kx+ky)/2 and v = (kx-ky)/2, gamma = cos u cos v.
# The u integral is a complete elliptic integral of parameter cos(v)^2;
# ellipkm1 takes one minus the parameter and stays accurate near v = 0.
integral = quad(lambda v: ellipkm1(np.sin(v)**2), 0, np.pi / 2,
                epsabs=1e-12, epsrel=1e-12, limit=200)[0]
W = (2 / np.pi)**2 * integral
W_mesh = extrapolate(lambda L: np.mean(1 / np.sqrt(1 - zone(L, 0.5)[0]**2)))
assert abs(W_mesh - W) < 1e-6
reduction = (W - 1) / 2
m = S - reduction

# Series with rigorous tail bounds, against the quadrature
n = np.arange(1, 2001)
c = np.concatenate(([1.0], np.cumprod((2 * n - 1) / (2 * n))))
order = np.arange(len(c))
assert np.all(c**2 < 1 / (np.pi * (order + 0.25)))
assert np.all(c**2 > 1 / (np.pi * (order + 0.5)))
near = zone(32, 0.0)[0]
for power in range(7):
    assert abs(np.mean(near**(2 * power)) - c[power]**2) < 1e-12
brackets = []
for N in (10, 100, 1000):
    partial = np.sum(c[:N]**3)
    low = 2 * np.pi**-1.5 / np.sqrt(N + 0.5)
    high = 2 * np.pi**-1.5 / np.sqrt(N - 0.25)
    assert partial + low < W < partial + high
    brackets.append((N, partial, low, high))
assert abs(m - 0.303) < 0.0005


# Real-space diagonalization of the boson Hamiltonian, no Fourier transform
def real_space_bosons(L, j1, j2, h, kT):
    N = L * L
    first, second = np.zeros((N, N)), np.zeros((N, N))
    for x in range(L):
        for y in range(L):
            i = x * L + y
            for dx, dy in ((1, 0), (-1, 0), (0, 1), (0, -1)):
                first[i, (x + dx) % L * L + (y + dy) % L] = 1
            for dx, dy in ((1, 1), (1, -1), (-1, 1), (-1, -1)):
                second[i, (x + dx) % L * L + (y + dy) % L] = 1
    A = (4 * S * (j1 - j2) + h) * np.eye(N) + S * j2 * second
    B = S * j1 * first
    K = cholesky(np.block([[A, B], [B, A]]))
    metric = np.diag(np.r_[np.ones(N), -np.ones(N)])
    values, vectors = eigh(K @ metric @ K.T)
    values, vectors = values[::-1], vectors[:, ::-1]
    T = solve_triangular(K, vectors * np.sqrt(np.abs(values)))
    occupation = 1 / np.expm1(values[:N] / kT) if kT > 0 else np.zeros(N)
    weights = np.r_[1 + occupation, occupation[::-1]]
    return np.mean(T[N:]**2 @ weights)


for j2, h, kT in ((0.0, 0.1, 0.0), (0.1, 0.2, 0.0), (0.1, 0.2, 0.5)):
    direct = real_space_bosons(6, 1.0, j2, h, kT)
    formula = bosons(*coefficients(6, 0.0, 1.0, j2, h), kT)
    assert abs(direct - formula) < 1e-8


# Exact diagonalization of the original spins on a 4 x 4 periodic cluster
states = np.array([s for s in range(1 << 16) if bin(s).count("1") == 8])
lookup = np.full(1 << 16, -1)
lookup[states] = np.arange(len(states))
spin = ((states[:, None] >> np.arange(16)) & 1) - 0.5
sign = np.array([(-1)**(i // 4 + i % 4) for i in range(16)])
staggered = spin @ sign
diagonal = np.zeros(len(states))
rows, columns = [], []
for x in range(4):
    for y in range(4):
        i = 4 * x + y
        for j in (4 * ((x + 1) % 4) + y, 4 * x + (y + 1) % 4):
            diagonal += spin[:, i] * spin[:, j]
            flip = np.where(spin[:, i] != spin[:, j])[0]
            rows.append(lookup[states[flip] ^ ((1 << i) | (1 << j))])
            columns.append(flip)
rows, columns = np.concatenate(rows), np.concatenate(columns)
size = len(states)
exchange = coo_matrix((np.full(len(rows), 0.5), (rows, columns)),
                      shape=(size, size)).tocsr()
index = np.arange(size)
cluster = []
for h in (1.0, 2.0, 4.0):
    field = coo_matrix((diagonal - h * staggered, (index, index)),
                       shape=(size, size)).tocsr()
    start = np.exp(staggered)
    vector = eigsh(exchange + field, k=1, which="SA", v0=start)[1][:, 0]
    exact = vector**2 @ staggered / 16
    wave = S - bosons(*coefficients(4, 0.0, 1.0, 0.0, h))
    cluster.append((h, exact, wave))
errors = [abs(e - w) for _, e, w in cluster]
assert errors[0] < 0.02 and errors[0] > errors[1] > errors[2]

# Quartic bond energy from explicit boson matrices in a Gaussian state
CUT = 20
lower = np.diag(np.sqrt(np.arange(1, CUT)), 1)
a, b = np.kron(lower, np.eye(CUT)), np.kron(np.eye(CUT), lower)
na, nb, ab = a.T @ a, b.T @ b, a @ b
quartic_pair = na @ ab + a @ nb @ b
bond = (-S**2 * np.eye(CUT**2) + S * (na + nb + ab + ab.T)
        - na @ nb - 0.25 * (quartic_pair + quartic_pair.T))


def gaussian_state(number, pair):
    """Two-mode state with <a+a> = <b+b> = number and <ab> = pair < 0."""
    thermal = np.sqrt((number + 0.5)**2 - pair**2) - 0.5
    squeeze = 0.5 * np.arctanh(-pair / (number + 0.5))
    q = thermal / (1 + thermal)
    p = (1 - q) * q**np.arange(CUT)
    U = expm(squeeze * (ab - ab.T))
    return (U * np.kron(p, p)) @ U.T


pair = extrapolate(lambda L: -0.5 * np.mean(
    zone(L, 0.5)[0]**2 / np.sqrt(1 - zone(L, 0.5)[0]**2)))
for number, anomalous in ((0.1, -0.2), (reduction, pair)):
    rho = gaussian_state(number, anomalous)
    assert abs(np.trace(rho @ na) - number) < 1e-7
    assert abs(np.trace(rho @ ab) - anomalous) < 1e-7
    energy = np.trace(rho @ bond)
    assert abs(energy + (S - number - anomalous)**2) < 1e-7
unphysical = np.diag(rho).reshape(CUT, CUT)[2:].sum()
assert abs(unphysical - (reduction / (1 + reduction))**2) < 1e-7
energy_factor = (S - reduction - pair) / S


# Effects left out of the ideal model, for the example's own numbers
def gapped_bosons(gap, kT):
    h = 2 * J * (np.sqrt(1 + (gap / (2 * J))**2) - 1)
    return bosons(*coefficients(1000, 0.5, J, 0.0, h), kT)


def thermal_law(gap, kT):
    return -kT / (np.pi * J) * np.log(-np.expm1(-gap / kT))


kT = KB * TEMPERATURE
m_gap = S - gapped_bosons(GAP, 0.0)
losses = {}
for gap in (GAP, GAP / 2):
    losses[gap] = gapped_bosons(gap, kT) - gapped_bosons(gap, 0.0)
    assert abs(losses[gap] / thermal_law(gap, kT) - 1) < 0.10
cold = KB * 77.0
cold_loss = gapped_bosons(GAP, cold) - gapped_bosons(GAP, 0.0)
assert abs(cold_loss / thermal_law(GAP, cold) - 1) < 0.02
growth = losses[GAP / 2] - losses[GAP]
law_growth = thermal_law(GAP / 2, kT) - thermal_law(GAP, kT)
assert abs(growth / law_growth - 1) < 0.05
gap_lost = -kT * np.log(-np.expm1(-m * np.pi * J / kT))
assert abs(thermal_law(gap_lost, kT) - m) < 1e-10
m_second = S - extrapolate(lambda L: bosons(*coefficients(L, 0.5, J, J2)))

print(f"Input: spin S = {S}, exchange J = {J:.0f} meV, g = {G_FACTOR:.0f}")
print(f"Zone average W = {W:.5f}")
print(f"Bosons per site (spin reduction) = {reduction:.5f}")
print(f"Staggered spin m = {m:.5f}")
print(f"Reduction relative to classical spin = {100*reduction/S:.1f} %")
print(f"Ordered moment g*m = {G_FACTOR*m:.3f} Bohr magnetons")
print(f"Classical moment g*S = {G_FACTOR*S:.3f} Bohr magnetons")
print("First series terms c_n^3, n=0..4:",
      " ".join(f"{v:.5f}" for v in c[:5]**3))
for N, partial, low, high in brackets:
    print(f"Series with {N} terms (rounded values): partial sum = {partial:.5f}")
    print(f"  tail between {low:.5f} and {high:.5f}")
    print(f"  m between {1-(partial+high)/2:.5f}"
          f" and {1-(partial+low)/2:.5f}")
print(f"Linear spin-wave band top 2J = {2*J:.0f} meV")
print(f"Bond pair average <ab> = {pair:.5f}")
print(f"Common energy factor from interactions = {energy_factor:.4f}")
print(f"Weight of two or more bosons on a site = {100*unphysical:.2f} %")
for h, exact, wave in cluster:
    print(f"4x4 cluster, h/J = {h:.0f}: exact m = {exact:.4f},"
          f" spin-wave m = {wave:.4f}")
print(f"Input: temperature = {TEMPERATURE:.0f} K, kT = {kT:.2f} meV")
print(f"Input: gap from a fixed staggered field = {GAP:.1f} meV")
print(f"Staggered spin at T=0 with this gap = {m_gap:.4f}")
for gap, loss in losses.items():
    print(f"Thermal loss at 300 K, gap {gap:.1f} meV: full band"
          f" = {loss:.4f}, law = {thermal_law(gap, kT):.4f}")
print(f"Staggered spin at 300 K, gap {GAP:.1f} meV ="
      f" {m_gap-losses[GAP]:.4f}")
print(f"Thermal loss at 77 K, gap {GAP:.1f} meV: full band"
      f" = {cold_loss:.4f}, law = {thermal_law(GAP, cold):.4f}")
print(f"Gap where law loss equals m at 300 K = {gap_lost:.2f} meV")
print(f"Input: second-neighbour exchange J2 = {J2:.1f} meV")
print(f"Staggered spin at T=0 with J2, no gap = {m_second:.4f}")
print("finished without a failed check")
```

Printed output:

```
Input: spin S = 0.5, exchange J = 100 meV, g = 2
Zone average W = 1.39320
Bosons per site (spin reduction) = 0.19660
Staggered spin m = 0.30340
Reduction relative to classical spin = 39.3 %
Ordered moment g*m = 0.607 Bohr magnetons
Classical moment g*S = 1.000 Bohr magnetons
First series terms c_n^3, n=0..4: 1.00000 0.12500 0.05273 0.03052 0.02044
Series with 10 terms (rounded values): partial sum = 1.27823
  tail between 0.11084 and 0.11503
  m between 0.30337 and 0.30547
Series with 100 terms (rounded values): partial sum = 1.35724
  tail between 0.03583 and 0.03596
  m between 0.30340 and 0.30347
Series with 1000 terms (rounded values): partial sum = 1.38184
  tail between 0.01136 and 0.01136
  m between 0.30340 and 0.30340
Linear spin-wave band top 2J = 200 meV
Bond pair average <ab> = -0.27558
Common energy factor from interactions = 1.1579
Weight of two or more bosons on a site = 2.70 %
4x4 cluster, h/J = 1: exact m = 0.4591, spin-wave m = 0.4635
4x4 cluster, h/J = 2: exact m = 0.4799, spin-wave m = 0.4821
4x4 cluster, h/J = 4: exact m = 0.4918, spin-wave m = 0.4927
Input: temperature = 300 K, kT = 25.85 meV
Input: gap from a fixed staggered field = 5.0 meV
Staggered spin at T=0 with this gap = 0.3112
Thermal loss at 300 K, gap 5.0 meV: full band = 0.1461, law = 0.1430
Thermal loss at 300 K, gap 2.5 meV: full band = 0.1993, law = 0.1962
Staggered spin at 300 K, gap 5.0 meV = 0.1651
Thermal loss at 77 K, gap 5.0 meV: full band = 0.0135, law = 0.0134
Gap where law loss equals m at 300 K = 0.66 meV
Input: second-neighbour exchange J2 = 5.0 meV
Staggered spin at T=0 with J2, no gap = 0.2876
finished without a failed check
```
